**Space groups of an arithmetic class as cohomology classes: comments on Zassenhaus's theorem**

**Premises and notation.** A space group G is a group of isometries of three-dimensional space whose translations form a lattice T of rank 3 and whose linear parts form a finite group P. Coordinates are columns in a primitive basis, so T = Z³. The symbol (g|w) means x → gx + w, hence

(g|w)(h|v) = (gh | w + gv).

Since (g|w)(1|t)(g|w)⁻¹ = (1|gt), each g maps T onto itself and lies in GL(3,Z). An arithmetic class is a conjugacy class of such groups P in GL(3,Z). A suitable primitive basis gives every space group of the class the same P, which is now fixed. Two space groups have the same affine type if an affine map conjugates one into the other.

**Theorem.** The affine types in the class of P correspond one to one to the orbits of the normaliser N of P in GL(3,Z) on H¹(P, R³/T).

**Comment 1. On "the translation part w(g)"**

If (g|w) and (g|w′) both lie in G, so does (g|w′)(g|w)⁻¹ = (1|w′ − w). Thus w′ − w ∈ T, and w(g) is a well-defined element of R³/T. The product rule then reads

w(gh) = w(g) + g w(h) mod T.

A map with this property is a cocycle. Setting g = h = 1 gives w(1) = 0 mod T.

**Comment 2. On "every cocycle gives a space group"**

Given a cocycle w, let G_w be the set of all (g | w(g) + t) with g ∈ P and t ∈ T.

- Products stay in G_w by the cocycle rule and gT = T.
- Inverses stay in G_w: the rule with h = g⁻¹ gives w(g⁻¹) = −g⁻¹w(g), which is the translation part of the inverse.
- The translations in G_w are those with g = 1. Because w(1) = 0 mod T, they form T and nothing larger.
- A metric is available: M = Σ gᵀg, summed over P, is positive definite and satisfies hᵀMh = M for every h in P. With this metric G_w consists of isometries.

So cocycles and space groups with lattice T and point group P correspond one to one.

**Comment 3. On "origin shifts are coboundaries"**

Move the origin to the point s, so that x = x′ + s. The operation becomes

x′ → g(x′ + s) + w(g) − s = gx′ + w(g) + (g − 1)s.

The added map g → (g − 1)s is a coboundary. Cocycles modulo coboundaries form the group H¹(P, R³/T), so one element of H¹ is one space group up to choice of origin.

**Comment 4. On "orbits under the normaliser"**

Let A = (n|s) conjugate G₁ into G₂, with n a real invertible matrix. It sends (1|t) to (1|nt), so nT = T and n ∈ GL(3,Z). It sends the linear part g to ngn⁻¹, so nPn⁻¹ = P. Hence n ∈ N.

Write A = (1|s)(n|0). Conjugation by (n|0) turns w into

(n∘w)(g) = n w(n⁻¹gn),

and conjugation by (1|s) then adds −(g − 1)s, a coboundary. Therefore [w₂] = [n∘w₁].

The action is well defined on H¹, because it takes the coboundary of s to n(n⁻¹gn − 1)s = (g − 1)ns, the coboundary of ns. Conversely, if [w₂] = [n∘w₁], then (n|0) followed by a suitable shift conjugates G₁ into G₂. This proves the theorem.

**Comment 5. On "H¹ is finite"**

Sum the cocycle rule over all h in P and put u = Σ w(h). As h runs through P, so does gh, and

u = |P| w(g) + gu, or |P| w(g) = (1 − g)u mod T.

Choose a representative of u in R³ and shift the origin by s = u/|P|. The new cocycle w′(g) = w(g) + (g − 1)s satisfies |P| w′(g) = 0 mod T. Every class thus has a representative whose components are multiples of 1/|P|. There are finitely many such maps on the finite group P, so H¹ is finite.

**Comment 6. On "it is enough to check the relations"**

The pairs (g, w mod T) form a group under the product rule. A cocycle is the same thing as a homomorphism g → (g, w(g)) from P into it. By von Dyck's theorem, values chosen on generators extend to a homomorphism if and only if they satisfy the defining relations of P. So one chooses translation parts for the generators, evaluates each relation, and requires the resulting translation to lie in T.

**Comment 7. On "for 2/mP, H¹ has order 8"**

Take b as unique axis. The generators are r = diag(−1, 1, −1) and the inversion i = −1, with relations r² = i² = 1 and ri = ir. Write w(r) = p and w(i) = q.

- r² = 1: (r|p)² = (1|(0, 2p₂, 0)), so 2p₂ ∈ Z.
- i² = 1: (i|q)² = (1|0), no condition.
- ri = ir: the two products have translation parts p + rq and q − p. Their difference is (2p₁ − 2q₁, 2p₂, 2p₃ − 2q₃), which must be integral.

An origin shift s changes p by (−2s₁, 0, −2s₃) and q by −2s. It leaves unchanged

κ = (p₁ − q₁, p₂, p₃ − q₃) mod 1,

and the conditions say that each component of κ is 0 or ½.

Conversely, the shift s = q/2 gives q = 0 and p = κ, so κ determines the class. Every one of the 2³ = 8 values occurs, since p = κ, q = 0 meets all conditions. Hence H¹ has order 8.

**Comment 8. On "these 8 classes form 4 types"**

Let n ∈ N. The matrix nrn⁻¹ lies in P, has determinant +1 and differs from 1, so it equals r. Thus n commutes with r and preserves its two eigenspaces: n has an entry ±1 on the b axis and an integral block of determinant ±1 on coordinates 1 and 3. Every such matrix commutes with r and i, and so belongs to N.

With q = 0 the action is κ → nκ mod 1. The component κ₂ is unchanged, because −½ = ½ mod 1. The pair (κ₁, κ₃) = (0, 0) is fixed, and a nonzero pair stays nonzero because the block has an integral inverse. Exchanging the two coordinates takes (0, ½) to (½, 0). Adding the third coordinate to the first takes (0, ½) to (½, ½). The three nonzero pairs therefore form one orbit.

To attach the symbols, note that (r|κ)² = (1|(0, 2κ₂, 0)), so κ₂ = ½ makes the twofold axis a screw axis 2₁. For m = ir, w(m) = −κ = κ mod T, and (m|κ)² = (1|(2κ₁, 0, 2κ₃)). A nonzero pair (κ₁, κ₃) makes the mirror a glide plane.

- P2/m: κ = (0, 0, 0), orbit of 1 class
- P2₁/m: κ = (0, ½, 0), orbit of 1 class
- P2/c: κ = (0, 0, ½), orbit of 3 classes
- P2₁/c: κ = (0, ½, ½), orbit of 3 classes

The other two members of the last orbit, (½, ½, 0) and (½, ½, ½), are the settings P2₁/a and P2₁/n of the same type.

**Comment 9. On "222P has the same counts"**

Take generators diag(1, −1, −1) and diag(−1, 1, −1) with translation parts p and q. The defining relations say that both generators and their product have square 1. They require 2p₁, 2q₂ and 2(p₃ − q₃) to be integers.

An origin shift adds (0, −2s₂, −2s₃) to p and (−2s₁, 0, −2s₃) to q. The three screw components σ = (p₁, q₂, p₃ − q₃) mod 1 are unchanged. The shift s = (q₁, p₂, p₃)/2 leaves p = (p₁, 0, 0) and q = (0, q₂, q₃ − p₃), so σ determines the class. Again there are 8 classes.

An element of N permutes the three twofold axes. It takes the primitive lattice vector of each axis to plus or minus that of another, so N consists of the signed permutation matrices. These permute the components of σ, the signs having no effect on halves. The orbits are fixed by the number of screw axes: P222, P222₁, P2₁2₁2 and P2₁2₁2₁, with 1, 3, 3 and 1 classes.

**Comment 10. On "counting with handedness"**

If the conjugating map must preserve orientation, N is replaced by its subgroup N⁺ of determinant +1. The matrix −1 lies in N, has determinant −1 and acts on H¹ by [w] → −[w]. The N-orbit of [w] is therefore the union of the N⁺-orbits of [w] and −[w]. It splits into two types if and only if −[w] is not in the N⁺-orbit of [w]. In 2/mP and 222P the invariants are halves, so −[w] = [w] and each class keeps its 4 types.

**Comment 11. Numerical illustration: identifying P2₁/c**

Consider a model monoclinic gate oxide whose operations are listed about an arbitrary origin, with the given translation parts

w(r) = (0.3, 0.5, 0.2), w(i) = (0.8, 0.6, 0.7).

Comment 7 gives κ = (0.5, 0.5, 0.5), the setting P2₁/n. The matrix n with rows (−1, 0, 1), (0, −1, 0), (0, 0, 1) lies in N, has determinant +1 and is its own inverse. It takes κ to (0, ½, ½) mod 1, so the type is P2₁/c.

The inversion centre lies at w(i)/2, and the coordinates in the new setting are x′ = n(x − w(i)/2). Because the new basis is the old one times n⁻¹ = n, its vectors are

a′ = −a, b′ = −b, c′ = a + c.

Assume the cell a = 0.52 nm, b = 0.53 nm, c = 0.68 nm, β = 130°. Then

c′ = √(a² + c² + 2ac cos β) = 0.527 nm,
cos β′ = −(a + c cos β)/c′, so β′ = 99.0°,

while a and b keep their lengths.

A metal atom assumed at x = (0.33, 0.26, 0.56) moves to x′ = (0.28, 0.040, 0.21). Its separation from its inversion image is the vector w(i) − 2x in the old coordinates and −2x′ in the new ones. The old cell gives a distance of 0.340 nm and the new cell 0.340 nm: the crystal is the same, described by another member of the same orbit.